**Dynamical matrices over the star of q: rotation, phases, conjugation and averaging**

The program tests the law C(Sq) = Γ C(q) Γ†, where Γ has the blocks S exp(−i Sq·R_κ) that take atom κ to its image, together with C(−q) = C(q)\*. Here S is the rotation, R_κ is the lattice vector by which the image of atom κ leaves the home cell, and C is the dynamical matrix with phases from cell vectors only. For a three-atom helical model crystal, it asserts that a 6×6×4 mesh rebuilt from its wedge agrees with direct Fourier sums; the output shows 24 wedge points for 144 mesh points. It also asserts that omitting the phase, permutation, rotation or conjugation in this rebuild, which does no averaging, keeps the mesh eigenvalues but spoils the matrices and the interpolated frequencies; the output shows errors of 0.2 to 5.0 THz at the chosen point, with imaginary frequencies counted as negative. These sizes depend on which wedge points and real-space cells are used, so they do not rank the omissions. Little-group averaging is asserted to be an orthogonal projector whose rank equals the parameter count d from the traces of Γ for operations that keep q and of Γ\*Γ for those that take q to −q, and to keep a fraction d/81 of the squared noise norm within 5 per cent. At (0,0,1/2) the output shows three degenerate pairs restored and the error norm reduced from 4.63 to 1.84 THz². Averaging also removes the conflict between different routes to one arm, but the acoustic sum rule at q = 0 remains violated.

## Program and output

```python
"""Symmetry of dynamical matrices over the star of q, and little-group averaging.

Result under test, for an operation x -> S x + v that takes atom k to atom
p(k) displaced by the lattice vector R_k:
    C(Sq) = G C(q) G^dagger,   G[p(k),k] = S exp(-i Sq.R_k),   C(-q) = conj C(q),
where C(q) = sum_R Phi(0,R) exp(i q.R) / M  (phases from cell vectors only).
Averaging over operations with Sq = q and (conjugated) Sq = -q, modulo
reciprocal vectors, is the orthogonal projector on the allowed matrices.
Positions and q are in fractional coordinates; C is in THz^2, as (omega/2pi)^2.
Phi is built from an energy of springs and angles without using symmetry.
"""
import itertools
from collections import defaultdict
import numpy as np
from scipy.constants import atomic_mass

# ---------------------------------------------------------------- model crystal
a_len, c_len, x_par, mass_u = 4.0, 5.0, 0.22, 50.0          # angstrom, -, u
shells = [(2.5, 100.0), (3.5, 15.0), (4.1, 5.0)]            # max distance, N/m
k_bend = 10.0                                               # N/m
A = np.array([[a_len, -a_len / 2, 0],
              [0, a_len * np.sqrt(3) / 2, 0],
              [0, 0, c_len]])                               # columns: lattice vectors
tau = np.array([[x_par, 0, 1 / 3], [0, x_par, 2 / 3], [-x_par, -x_par, 0]])
n_at = len(tau)
dim = 3 * n_at
to_thz2 = 1 / (mass_u * atomic_mass) / (4 * np.pi**2) / 1e24

phi = defaultdict(lambda: np.zeros((dim, dim)))


def add_energy_term(stiffness, members):
    """Add second derivatives of (stiffness/2) * (sum_a b_a.u_a)^2."""
    for (i, cell_i, b_i), (j, cell_j, b_j) in itertools.product(members, repeat=2):
        cell = tuple(int(t) for t in np.subtract(cell_j, cell_i))
        phi[cell][3*i:3*i+3, 3*j:3*j+3] += stiffness * np.outer(b_i, b_j)


home = (0, 0, 0)
shell_count = [0, 0, 0]
for i in range(n_at):
    bonds = []
    for j in range(n_at):
        for cell in itertools.product(range(-2, 3), repeat=3):
            r = A @ (tau[j] + cell - tau[i])
            dist = np.linalg.norm(r)
            if dist < 1e-8 or dist >= shells[-1][0]:
                continue
            s = next(n for n, sh in enumerate(shells) if dist < sh[0])
            shell_count[s] += (i == 0)
            # each pair is met from both ends, hence one half
            add_energy_term(shells[s][1] / 2, [(i, home, -r/dist), (j, cell, r/dist)])
            if s == 0:
                bonds.append((j, cell, r, dist))
    for (j1, c1, r1, d1), (j2, c2, r2, d2) in itertools.combinations(bonds, 2):
        add_energy_term(k_bend, [(i, home, -(r1 + r2) / d1),
                                 (j1, c1, r2 / d1), (j2, c2, r1 / d1)])


def dyn(q):
    """Direct Fourier sum of the force constants."""
    return to_thz2 * sum(f * np.exp(2j*np.pi*np.dot(q, R)) for R, f in phi.items())


def signed_freq(C):
    e = np.linalg.eigvalsh(C)
    return np.sign(e) * np.sqrt(abs(e))


# ---------------------------------------------------------------- space group
metric = A.T @ A
candidates = np.array(list(itertools.product((-1, 0, 1), repeat=9))).reshape(-1, 3, 3)
kept = np.einsum('nji,jk,nkl->nil', candidates, metric, candidates)
candidates = candidates[np.all(abs(kept - metric) < 1e-8, axis=(1, 2))]
ops = []
for W in candidates:
    for target in range(n_at):
        w = tau[target] - W @ tau[0]
        w = w - np.floor(w + 1e-9)
        perm, shift = [], []
        for k in range(n_at):
            for m in range(n_at):
                diff = W @ tau[k] + w - tau[m]
                if np.all(abs(diff - np.rint(diff)) < 1e-8):
                    perm.append(m)
                    shift.append(np.rint(diff).astype(int))
        if sorted(perm) == list(range(n_at)):
            ops.append(dict(W=W, w=w, perm=perm, shift=shift,
                            S=A @ W @ np.linalg.inv(A),
                            Q=np.rint(np.linalg.inv(W).T).astype(int)))
            break
assert len(ops) == 6
assert not any(np.array_equal(op['W'], -np.eye(3)) for op in ops)   # no inversion


def gamma(q, op, omit=""):
    G = np.zeros((dim, dim), complex)
    S = np.eye(3) if omit == "rotation" else op['S']
    for k in range(n_at):
        m = k if omit == "permutation" else op['perm'][k]
        ph = 1 if omit == "phase" else np.exp(-2j*np.pi*np.dot(op['Q'] @ q, op['shift'][k]))
        G[3*m:3*m+3, 3*k:3*k+3] = S * ph
    return G


# ---------------------------------------------------------------- mesh from wedge
N = np.array([6, 6, 4])
mesh = list(itertools.product(*[range(n) for n in N]))
direct = {m: dyn(np.array(m) / N) for m in mesh}


def fold(q):
    scaled = np.asarray(q) * N
    assert np.all(abs(scaled - np.rint(scaled)) < 1e-8)
    return tuple(int(t) for t in np.rint(scaled).astype(int) % N)


def rebuild(omit=""):
    full, wedge, by_conjugation = {}, 0, 0
    for m in mesh:
        if m in full:
            continue
        wedge += 1
        q = np.array(m) / N
        full[m] = direct[m]
        arms = [m]
        for op in ops:
            image = fold(op['Q'] @ q)
            if image not in full:
                G = gamma(q, op, omit)
                full[image] = G @ direct[m] @ G.conj().T
                arms.append(image)
        if omit == "time reversal":
            continue
        for arm in arms:
            minus = fold(-np.array(arm) / N)
            if minus not in full:
                full[minus] = full[arm] if omit == "conjugation" else full[arm].conj()
                by_conjugation += 1
    return full, wedge, by_conjugation


def interpolate(full, q):
    """Back to real space on the mesh's own supercell, then to any q."""
    cells = np.array(list(itertools.product(*[range(-n//2, n//2) for n in N])))
    out = sum(full[m] * np.exp(2j*np.pi*cells @ (q - np.array(m)/N)).sum() for m in mesh)
    out = out / len(mesh)
    return (out + out.conj().T) / 2


assert all(np.all(2 * abs(np.array(R)) < N) for R in phi)    # no aliasing
full, n_wedge, n_conj = rebuild()
n_wedge_rot = rebuild("time reversal")[1]
fixed_plus = sum(fold(op['Q'] @ (np.array(m)/N)) == m for op in ops for m in mesh)
fixed_minus = sum(fold(-op['Q'] @ (np.array(m)/N)) == m for op in ops for m in mesh)
assert n_wedge_rot * len(ops) == fixed_plus
assert n_wedge * 2 * len(ops) == fixed_plus + fixed_minus
err_full = max(abs(full[m] - direct[m]).max() for m in mesh)
assert len(full) == len(mesh) and err_full < 1e-10

q_off = np.array([0.13, 0.21, 0.37])
f_off = signed_freq(dyn(q_off))
err_off = abs(signed_freq(interpolate(full, q_off)) - f_off).max()
assert err_off < 1e-8
faults = {}
for omit in ("phase", "permutation", "rotation", "conjugation"):
    wrong = rebuild(omit)[0]
    matrix_err = max(abs(wrong[m] - direct[m]).max() for m in mesh)
    spectrum_err = max(abs(np.linalg.eigvalsh(wrong[m])
                           - np.linalg.eigvalsh(direct[m])).max() for m in mesh)
    off_err = abs(signed_freq(interpolate(wrong, q_off)) - f_off).max()
    assert matrix_err > 0.1 and spectrum_err < 1e-9 and off_err > 1e-3
    faults[omit] = (matrix_err, spectrum_err, off_err)

# ------------------------------------------- phases from full atomic positions
q_gen = np.array([1/6, 1/3, 1/4])


def dyn_atomic(q):
    u = np.repeat(np.exp(2j*np.pi*tau @ q), 3)
    return u.conj()[:, None] * dyn(q) * u[None, :]


for op in ops:
    T = gamma(np.zeros(3), op)
    assert abs(dyn_atomic(op['Q'] @ q_gen) - T @ dyn_atomic(q_gen) @ T.T).max() < 1e-10
G_rec = np.array([1, 0, 1])
u_G = np.repeat(np.exp(2j*np.pi*tau @ G_rec), 3)
folded = u_G.conj()[:, None] * dyn_atomic(q_gen) * u_G[None, :]
assert abs(dyn_atomic(q_gen + G_rec) - folded).max() < 1e-10
umklapp_change = abs(dyn_atomic(q_gen + G_rec) - dyn_atomic(q_gen)).max()
assert umklapp_change > 0.1

# composition law of the matrices, using atoms followed through two operations
for g1, g2 in itertools.product(ops, repeat=2):
    product = dict(Q=g1['Q'] @ g2['Q'], S=g1['S'] @ g2['S'], perm=[], shift=[])
    v12 = g1['W'] @ g2['w'] + g1['w']
    for k in range(n_at):
        pos = g1['W'] @ g2['W'] @ tau[k] + v12
        m = next(m for m in range(n_at)
                 if np.all(abs(pos - tau[m] - np.rint(pos - tau[m])) < 1e-8))
        product['perm'].append(m)
        product['shift'].append(np.rint(pos - tau[m]))
    two_steps = gamma(g2['Q'] @ q_gen, g1) @ gamma(q_gen, g2)
    assert abs(gamma(q_gen, product) - two_steps).max() < 1e-10


# ---------------------------------------------------------------- averaging
def is_lattice(d):
    return np.all(abs(d - np.rint(d)) < 1e-8)


def little_group(q):
    """List of (matrix, antiunitary?)."""
    out = []
    for op in ops:
        if is_lattice(op['Q'] @ q - q):
            out.append((gamma(q, op), False))
        if is_lattice(op['Q'] @ q + q):
            out.append((gamma(q, op), True))
    return out


def average(X, group):
    total = 0
    for G, anti in group:
        Y = G @ X @ G.conj().T
        total = total + (Y.conj() if anti else Y)
    return total / len(group)


def parameter_count(group):
    return sum(np.trace(G.conj() @ G).real if anti else abs(np.trace(G))**2
               for G, anti in group) / len(group)


basis = []
for i in range(dim):
    for j in range(i, dim):
        B = np.zeros((dim, dim), complex)
        if i == j:
            B[i, i] = 1
            basis.append(B)
        else:
            B[i, j] = B[j, i] = 1 / np.sqrt(2)
            basis.append(B)
            B2 = np.zeros((dim, dim), complex)
            B2[i, j], B2[j, i] = 1j / np.sqrt(2), -1j / np.sqrt(2)
            basis.append(B2)
basis = np.array(basis)
rng = np.random.default_rng(7)
sigma = 0.5                                                  # THz^2


def noise(count):
    Z = rng.normal(0, sigma, (count, dim, dim)) + 1j*rng.normal(0, sigma, (count, dim, dim))
    return (Z + Z.conj().transpose(0, 2, 1)) / 2


points = {"(0,0,0)": [0, 0, 0], "(0,0,1/4)": [0, 0, 1/4], "(0,0,1/2)": [0, 0, 1/2],
          "(1/2,0,0)": [1/2, 0, 0], "(1/3,1/3,0)": [1/3, 1/3, 0],
          "(1/6,1/3,1/4)": q_gen}
table = []
for name, q in points.items():
    q = np.array(q, float)
    group = little_group(q)
    unitary = [g for g in group if not g[1]]
    assert abs(average(dyn(q), group) - dyn(q)).max() < 1e-10
    P = np.einsum('aij,bij->ab', basis.conj(), average(basis, group)).real
    assert abs(P @ P - P).max() < 1e-10 and abs(P - P.T).max() < 1e-10
    rank = np.linalg.matrix_rank(P, tol=1e-8)
    d = parameter_count(group)
    assert abs(d - rank) < 1e-8
    X = noise(3000)
    kept_fraction = (abs(average(X, group))**2).sum() / (abs(X)**2).sum()
    # sampling error of the ratio is about 1 per cent
    assert abs(kept_fraction / (d / dim**2) - 1) < 0.05
    table.append((name, len(unitary), len(group) - len(unitary),
                  parameter_count(unitary), d, rank, kept_fraction, d / dim**2))

# one noisy matrix at the zone boundary of the screw axis
q_A = np.array([0, 0, 0.5])
C_A = dyn(q_A)
noisy_A = C_A + noise(1)[0]
mean_A = average(noisy_A, little_group(q_A))


def pairs(C):
    return int((np.diff(np.linalg.eigvalsh(C)) < 1e-8).sum())


err_before, err_after = np.linalg.norm(noisy_A - C_A), np.linalg.norm(mean_A - C_A)
removed = np.linalg.norm(noisy_A - mean_A)
assert abs(err_before**2 - err_after**2 - removed**2) < 1e-9
assert pairs(mean_A) == pairs(C_A) > 0 and pairs(noisy_A) == 0


# conflict between operations that lead to the same arm
def arm_conflict(C, q):
    images = defaultdict(list)
    for op in ops:
        G = gamma(q, op)
        Y = G @ C @ G.conj().T
        images[fold(op['Q'] @ q)].append(Y)
        images[fold(-op['Q'] @ q)].append(Y.conj())
    return len(images), max(abs(Y - Z).max() for v in images.values() for Y in v for Z in v)


q_M = np.array([0.5, 0, 0])
noisy_M = dyn(q_M) + noise(1)[0]
arms_M, conflict_before = arm_conflict(noisy_M, q_M)
conflict_after = arm_conflict(average(noisy_M, little_group(q_M)), q_M)[1]
assert conflict_before > 0.1 and conflict_after < 1e-10

# acoustic sum rule at q = 0
shift_all = np.tile(np.eye(3), (n_at, 1)) / np.sqrt(n_at)
C_0 = dyn(np.zeros(3))
noisy_0 = C_0 + noise(1)[0]
asr = [np.linalg.norm(C @ shift_all) for C in
       (C_0, noisy_0, average(noisy_0, little_group(np.zeros(3))))]
assert asr[0] < 1e-10 and asr[2] > 1e-3

# ---------------------------------------------------------------- one screw operation
screw = next(op for op in ops if np.trace(op['W']) == 0 and op['w'][2] < 0.5)
q_new = screw['Q'] @ q_gen
G = gamma(q_gen, screw)
C_gen, C_new = dyn(q_gen), dyn(q_new)
predicted = G @ C_gen @ G.conj().T
assert abs(predicted - C_new).max() < 1e-10
p0, p1 = screw['perm'][0], screw['perm'][1]
phases = [np.exp(-2j*np.pi*np.dot(q_new, R)) for R in screw['shift']]
star = {fold(op['Q'] @ q_gen) for op in ops}
star_t = star | {fold(-np.array(m)/N) for m in star}


def row(v, digits=3):
    return " ".join(f"{t:.{digits}f}" for t in v)


print(f"a, c = {a_len}, {c_len} angstrom; x = {x_par}; mass = {mass_u} u")
print("stretch springs (N/m):", [s[1] for s in shells], "bend (N/m):", k_bend)
print("shell outer limits (angstrom):", [s[0] for s in shells], "neighbours:", shell_count)
print("space-group operations modulo translations:", len(ops))
print("mesh:", N.tolist(), "points:", len(mesh))
print("wedge points, rotations only:", n_wedge_rot, "| with time reversal:", n_wedge)
print("mesh points filled by conjugation:", n_conj)
print(f"largest error of rebuilt mesh (THz^2): {err_full:.1e}")
print("screw W:", screw['W'].tolist(), "v:", row(screw['w'], 4))
print("atom images (1-based):", [m + 1 for m in screw['perm']],
      "R_k:", [R.tolist() for R in screw['shift']])
print("q:", row(q_gen, 4), "| Sq:", row(q_new, 4))
print("phases exp(-i Sq.R_k):", row(phases))
print("arms of star of q:", len(star), "| with -q:", len(star_t))
print("frequencies at q (THz):", row(signed_freq(C_gen)))
print("block C_12(q) (THz^2), rows x y z:")
for r in C_gen[0:3, 3:6]:
    print("  ", row(r))
print(f"block C_{p0+1}{p1+1}(Sq) by rotation (THz^2), rows x y z:")
for r in predicted[3*p0:3*p0+3, 3*p1:3*p1+3]:
    print("  ", row(r))
print(f"largest difference from direct sum at Sq (THz^2): {abs(predicted-C_new).max():.1e}")
print(f"atomic-phase convention, change under G=(1,0,1) (THz^2): {umklapp_change:.3f}")
print("off-mesh test q:", row(q_off, 2), f"| correct mesh, error (THz): {err_off:.1e}")
print("omitted: matrix error (THz^2), mesh eigenvalue error (THz^2), off-mesh error (THz)")
for name, (e1, e2, e3) in faults.items():
    print(f"   {name}: {e1:.3f}, {e2:.1e}, {e3:.3f}")
print("noise sigma (THz^2):", sigma)
print("q: unitary, antiunitary, d unitary only, d, rank, noise kept, d/81")
for name, nu, na, du, d, rank, kf, pf in table:
    print(f"   {name}: {nu}, {na}, {du:.0f}, {d:.0f}, {rank}, {kf:.4f}, {pf:.4f}")
print("(0,0,1/2) true (THz):    ", row(signed_freq(C_A)))
print("(0,0,1/2) noisy (THz):   ", row(signed_freq(noisy_A)))
print("(0,0,1/2) averaged (THz):", row(signed_freq(mean_A)))
print("degenerate pairs true, noisy, averaged:", pairs(C_A), pairs(noisy_A), pairs(mean_A))
print(f"error norm before, after, removed (THz^2): {err_before:.3f}, {err_after:.3f}, {removed:.3f}")
print(f"(1/2,0,0): arms {arms_M}; conflict before, after (THz^2): "
      f"{conflict_before:.3f}, {conflict_after:.1e}")
print(f"sum-rule residual true, noisy, averaged (THz^2): {asr[0]:.1e}, {asr[1]:.3f}, {asr[2]:.3f}")
print("success")
```

Running it gives:

```
a, c = 4.0, 5.0 angstrom; x = 0.22; mass = 50.0 u
stretch springs (N/m): [100.0, 15.0, 5.0] bend (N/m): 10.0
shell outer limits (angstrom): [2.5, 3.5, 4.1] neighbours: [2, 4, 8]
space-group operations modulo translations: 6
mesh: [6, 6, 4] points: 144
wedge points, rotations only: 34 | with time reversal: 24
mesh points filled by conjugation: 40
largest error of rebuilt mesh (THz^2): 2.1e-14
screw W: [[0, -1, 0], [1, -1, 0], [0, 0, 1]] v: 0.0000 0.0000 0.3333
atom images (1-based): [2, 3, 1] R_k: [[0, 0, 0], [0, 0, 1], [0, 0, 0]]
q: 0.1667 0.3333 0.2500 | Sq: -0.5000 0.1667 0.2500
phases exp(-i Sq.R_k): 1.000+0.000j 0.000-1.000j 1.000+0.000j
arms of star of q: 6 | with -q: 12
frequencies at q (THz): 2.379 3.100 3.833 4.150 4.754 5.471 7.748 8.473 9.111
block C_12(q) (THz^2), rows x y z:
   -13.964-2.329j 3.971-1.573j 9.803-0.754j
   6.378-2.776j -4.099+1.898j -8.850-3.979j
   11.119+0.562j -6.571-1.699j -16.614+2.923j
block C_23(Sq) by rotation (THz^2), rows x y z:
   1.042-2.084j -3.519+0.481j -3.822+2.763j
   -2.316+2.888j -0.611-15.979j -1.337+12.915j
   -1.191+0.131j -1.337+12.915j -2.923-16.614j
largest difference from direct sum at Sq (THz^2): 2.1e-14
atomic-phase convention, change under G=(1,0,1) (THz^2): 21.556
off-mesh test q: 0.13 0.21 0.37 | correct mesh, error (THz): 7.5e-15
omitted: matrix error (THz^2), mesh eigenvalue error (THz^2), off-mesh error (THz)
   phase: 35.749, 8.5e-14, 4.965
   permutation: 35.639, 1.6e-13, 4.182
   rotation: 27.867, 1.3e-13, 4.038
   conjugation: 35.639, 1.1e-13, 0.217
noise sigma (THz^2): 0.5
q: unitary, antiunitary, d unitary only, d, rank, noise kept, d/81
   (0,0,0): 6, 6, 14, 10, 10, 0.1256, 0.1235
   (0,0,1/4): 3, 3, 27, 18, 18, 0.2217, 0.2222
   (0,0,1/2): 6, 6, 14, 10, 10, 0.1225, 0.1235
   (1/2,0,0): 2, 2, 41, 25, 25, 0.3081, 0.3086
   (1/3,1/3,0): 6, 0, 14, 14, 14, 0.1733, 0.1728
   (1/6,1/3,1/4): 1, 0, 81, 81, 81, 1.0000, 1.0000
(0,0,1/2) true (THz):     2.107 2.107 2.852 2.904 4.884 4.884 7.734 7.734 9.227
(0,0,1/2) noisy (THz):    1.885 2.117 2.702 3.025 4.853 4.915 7.765 7.852 9.230
(0,0,1/2) averaged (THz): 2.048 2.048 2.838 2.861 4.881 4.881 7.807 7.807 9.228
degenerate pairs true, noisy, averaged: 3 0 3
error norm before, after, removed (THz^2): 4.628, 1.841, 4.246
(1/2,0,0): arms 3; conflict before, after (THz^2): 1.746, 7.1e-15
sum-rule residual true, noisy, averaged (THz^2): 2.0e-14, 2.226, 0.824
success
```
